# Friedel oscillations beyond a single logarithmic singularity

## Problem

A radial function and its three-dimensional Fourier transform are related by

$$f(r)=\int\frac{d^3q}{(2\pi)^3}\,\tilde f(q)\,e^{i\mathbf q\cdot\mathbf r}=\frac{1}{2\pi^2r}\int_0^\infty q\,\tilde f(q)\sin qr\,dq. \tag{1}$$

A term $A(q-2k_F)\ln|q-2k_F|$ in $\tilde f$ contributes $-Ak_F\cos(2k_Fr)/(\pi r^3)$ at large $r$. Taking this as the tail of $f$ assumes that one logarithmic term with a constant coefficient represents the whole singularity.

**(a)** Derive the tail and mark where the assumption enters.

**(b)** Drop the assumption for the screening cloud of an impurity and derive the first correction.

**(c)** Evaluate the correction for a model of aluminium.

**(d)** Check it without expanding the singularity.

**Model.** The metal is a free-electron gas at zero temperature on a uniform positive background, with an assumed density $n$ of 1.8 × 10²³ cm⁻³. The impurity is a point charge $Ze$, screened in linear response with the Lindhard dielectric function. All numbers belong to this model.

## Solution

### (a) The leading tail

For $s>-1$ and $\rho>0$, insert a factor $e^{-\eta|u|}$, use Euler's gamma integral and let $\eta\to0^+$:

$$\int_{-\infty}^{\infty}|u|^s e^{-i\rho u}\,du=2\,\mathrm{Re}\,\frac{\Gamma(s+1)}{(i\rho)^{s+1}}=-2\,\Gamma(s+1)\sin\frac{\pi s}{2}\;\rho^{-s-1}. \tag{2}$$

Continuation to non-integer $s<-1$ gives the Hadamard finite part of the integral. All integrals over $u$ below run over the whole line and are distributional transforms. Polynomials contribute nothing to them at $\rho>0$.

Put $\ell=\ln(|u|/2)$. Multiply (2) by $2^{-s}$ and differentiate once and twice at $s=0$. With Euler's constant $\gamma$,

$$\int\ell\cos\rho u\,du=-\frac{\pi}{\rho},\qquad \int\ell^2\cos\rho u\,du=\frac{2\pi(\ln2\rho+\gamma)}{\rho}.$$

Differentiation with respect to $\rho$ supplies powers of $u$:

$$\begin{aligned}\int u\,\ell\sin\rho u\,du&=-\frac{\pi}{\rho^2},\\ \int u^2\ell\cos\rho u\,du&=\frac{2\pi}{\rho^3},\\ \int u^2\ell^2\cos\rho u\,du&=-\frac{4\pi}{\rho^3}\left(\ln2\rho+\gamma-\frac32\right).\end{aligned} \tag{3}$$

Lighthill's theorem applies to a function that is smooth except at finitely many points and whose derivatives are absolutely integrable at infinity. Suppose that subtracting power and logarithmic terms at each singular point leaves a remainder whose $N$th derivative is absolutely integrable nearby. The transform is then the sum of the transforms of those terms, plus $o(\rho^{-N})$.

Apply this to the odd extension of $q\tilde f(q)$, taken to be singular at $\pm2k_F$ and smooth elsewhere. The two points contribute equally, so the half-line integral (1) receives one whole-line transform centred on $2k_F$. Set $q=2k_F(1+u)$ and $\rho=2k_Fr$. The singular term becomes $2k_FA\,u\ell$ plus a polynomial, and

$$\sin qr=\cos\rho\,\sin\rho u+\sin\rho\,\cos\rho u.$$

**The assumption enters here:** the singular part of $q\tilde f$ is replaced by $(2k_F)^2A\,u\ell$, with the factor $q$ and the coefficient $A$ frozen at $u=0$. This expression is odd in $u$, so the $\sin\rho$ term drops out, and (3) gives

$$f(r)\simeq\frac{(2k_F)^3A}{2\pi^2r}\left(-\frac{\pi}{\rho^2}\right)\cos\rho=-\frac{Ak_F\cos2k_Fr}{\pi r^3}. \tag{4}$$

Singular terms of order $u^2$ are even in $u$ and will multiply $\sin\rho$.

### (b) The first correction

Let $k_F=(3\pi^2n)^{1/3}$, $z=q/2k_F=1+u$ and $\lambda=1/(\pi k_Fa_0)$, where $a_0$ is the Bohr radius. The Lindhard dielectric function is

$$\varepsilon=1+\frac{\lambda F(z)}{z^2},\qquad F(z)=\frac12+\frac{z^2-1}{4z}\ln\left|\frac{1-z}{1+z}\right|.$$

The induced electron number density has the transform $Z(1-1/\varepsilon)$. With $D=z^2+\lambda F$, equation (1) becomes

$$\delta n(r)=\frac{4Zk_F^3}{\pi^2\rho}\,J(\rho),\qquad J=\int_0^\infty g(z)\sin\rho z\,dz,\qquad g=z-\frac{z^3}{D}. \tag{5}$$

The function $g$ is odd, is smooth at $z=0$ and falls as $\lambda/(3z^3)$. Since $D>0$ on the real axis, its real singular points are $z=\pm1$, and the theorem applies.

Near $z=1$,

$$F=\frac12+\frac{u\ell}{2}-\frac{u^2(\ell+1)}{4}+O(u^3\ell).$$

Write $D=\varepsilon_*+\Delta$, where $\varepsilon_*=1+\lambda/2$ is the dielectric function at $2k_F$. Through second order in $u$,

$$\Delta=2u+\frac{\lambda}{2}u\ell+u^2-\frac{\lambda}{4}u^2(\ell+1),\qquad \Delta^2=4u^2+2\lambda u^2\ell+\frac{\lambda^2}{4}u^2\ell^2.$$

Insert these in $1/D=1/\varepsilon_*-\Delta/\varepsilon_*^2+\Delta^2/\varepsilon_*^3-\dots$, multiply by $-z^3=-(1+3u+\dots)$ and collect the terms containing $\ell$:

$$g_{\rm sing}=\frac{\lambda}{2\varepsilon_*^2}\left[u\ell+b\,u^2\ell-c\,u^2\ell^2+O(u^3\ell^3)\right],\qquad b=\frac52-\frac{4}{\varepsilon_*},\quad c=\frac{\lambda}{2\varepsilon_*}. \tag{6}$$

The first term identifies $A=Z\lambda/(4k_F\varepsilon_*^2)$. The $b$ term comes from the slope of the smooth factors multiplying the logarithm. The $c$ term arises because the logarithm also stands in the denominator $D$.

Transforming (6) with (3) gives

$$J\simeq\frac{\pi\lambda}{2\varepsilon_*^2}\left[-\frac{\cos\rho}{\rho^2}+\frac{K(\rho)\sin\rho}{\rho^3}\right],\qquad K=2b+4c\left(\ln2\rho+\gamma-\frac32\right).$$

The next singular terms are $u^3\ell^m$ with $m\le3$. The sine in (2) vanishes at $s=0$, so each transforms with at most $m-1$ powers of $\ln\rho$, and together they add $O(\rho^{-4}\ln^2\rho)$ to $J$. Hence

$$\boxed{\;\delta n(r)=-\frac{Z\lambda}{4\pi\varepsilon_*^2r^3}\left[\cos\rho-\frac{K(\rho)}{\rho}\sin\rho+O\!\left(\frac{\ln^2\rho}{\rho^2}\right)\right]\;} \tag{7}$$

for $\rho\to\infty$ at fixed $\lambda$. The first term reproduces (4). To the same order the bracket equals $\cos(\rho+\varphi)$, so the first correction is a phase shift $\varphi=K/\rho$. Substituting $b$ and $c$,

$$\varphi=\frac{2\lambda}{\varepsilon_*}\,\frac{\ln(\rho/\rho_0)}{\rho},\qquad \rho_0=\frac12\exp\left(\frac14-\gamma+\frac{3}{2\lambda}\right). \tag{8}$$

Because of the squared logarithm in (6), the phase shift decays as $\ln r/r$ rather than as $1/r$.

### (c) Size in the aluminium model

The assumed density gives $k_F$ = 17.5 nm⁻¹, $\lambda$ = 0.344 and $\varepsilon_*$ = 1.172. The leading amplitude of $\delta n$ is 0.0199 $Z/r^3$, and the coefficients in (6) are $b$ = −0.912 and $c$ = 0.147.

Since $b<0<c$, the two contributions to $K$ cancel at $r_0=\rho_0/2k_F$, which is 0.804 nm. The phase shift is negative inside this radius and positive outside it.

Setting $d\varphi/d\rho=0$ in (8) gives $\ln(\rho/\rho_0)=1$. The maximum therefore lies at $r$ = 2.19 nm, where $\varphi$ = 7.69 mrad. A phase shift moves the nodes by $-\varphi/2k_F$, which at the maximum is 0.00220 Å inward.

By (7), $|\varphi|$ is also the ratio of the amplitude of the correction to that of the leading term. This ratio is 1.6 % at 0.5 nm and does not exceed 0.769 % anywhere beyond $r_0$.

### (d) Check without expansion

In (5), write $\sin\rho z=\mathrm{Im}\,e^{i\rho z}$, split the integral at $z=1$ and deform both pieces onto vertical lines in the upper half-plane. Along the imaginary axis $g\,e^{i\rho z}dz$ is real and drops out. Complex zeros of $D$ leave residues that decay exponentially with $\rho$.

On the line $z=1+it$, the continuations of $D$ from $z>1$ (upper sign) and from $z<1$ (lower sign) are

$$D_\pm=z^2+\frac\lambda2+\lambda\,\frac{z^2-1}{4z}\left[\ln\frac{t}{2+it}\pm\frac{i\pi}{2}\right].$$

The two pieces run along this line in opposite directions, leaving the difference $g_+-g_-=i\pi\lambda z^2(z^2-1)/(4D_+D_-)$. The singular point thus contributes

$$J_*=-\frac{\pi\lambda}{2\varepsilon_*^2\rho^2}\,\mathrm{Re}\left(We^{i\rho}\right),\qquad W=\varepsilon_*^2\rho^2\int_0^\infty\frac{t\,z^2(1+it/2)}{D_+D_-}\,e^{-\rho t}\,dt. \tag{9}$$

At 1 nm, equation (9) gives 3.018 × 10⁻⁴, and direct quadrature of $J$ along the real axis gives 3.018 × 10⁻⁴.

The assumption of part (a) amounts to $W=1$, and (7) states that $W\simeq1+i\varphi$. Numerical evaluation of (9) gives:

| $r$ (nm) | $\rho$ | $\varphi$ from (8) (mrad) | $\arg W$ (mrad) | $10^3(\lvert W\rvert-1)$ |
|---|---|---|---|---|
| 0.5 | 17.5 | -15.98 | -24.32 | 20.14 |
| 1 | 34.9 | 3.67 | 2.32 | 7.48 |
| 2 | 69.9 | 7.66 | 7.48 | 2.34 |
| 5 | 175 | 6.15 | 6.13 | 0.46 |
| 10 | 349 | 4.24 | 4.24 | 0.13 |

At 1 nm, near the zero of $K$, the higher-order change of amplitude $|W|-1$ exceeds $\varphi$. At 5 nm and 10 nm it is less than a tenth of $\varphi$, and (8) agrees with $\arg W$ to within one per cent. At these two distances the main effect of dropping the assumption is the phase shift (8), a correction of less than one per cent of the leading amplitude.